# Fukutome's eight symmetry classes of Hartree-Fock determinants: a program that tests the result

```python
# Fukutome classification of Hartree-Fock determinants (Hartree atomic units).
# gamma[p s, q t] = <a+_{q t} a_{p s}> = P x 1 + sum_k M_k x sigma_k in a real orthonormal
# spatial basis (n functions, spin-major order). Theta = -i sigma_y K, U(q) = q0 - i q.sigma.
# Under test: the stabilizer of gamma in (spin rotations) x {1, Theta} is one of exactly 8 types,
# with the block constraints listed below. It is fixed by pI = |Im P|^2,
# GR_kl = Tr ReM_k ReM_l, GI_kl = Tr ImM_k^T ImM_l, G = GR + GI, through
# |g gamma g^-1 - gamma|^2 = 2 q.Delta.q, Delta = 4 diag(0, trG - G) for g = U(q) and
# Delta = 4 diag(pI + trGR, pI + trGI - GI + GR) for g = U(q) Theta.
# Also: spin covariance = trG - G, equivariance of the Fock map, E(CCW) = E(ASCW),
# and the splitting of the GHF Hessian at a real RHF solution into A+B and A-B blocks.
import itertools
import numpy as np
from scipy.linalg import expm, null_space, block_diag
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.constants import physical_constants
from pyscf import gto

EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)
I2 = np.eye(2, dtype=complex)
SIG = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
       np.array([[1, 0], [0, -1]], complex)]
TAU = [I2] + [-1j * s for s in SIG]
TOL = 1e-9          # on quantities quadratic in the symmetry breaking
NAMES = ['TICS', 'CCW', 'ASCW', 'ASDW', 'ASW', 'TSCW', 'TSDW', 'TSW']
dag = lambda a: a.conj().T
proj = lambda c: c @ dag(c)

def unit(k):
    v = rng.normal(size=k)
    return v / np.linalg.norm(v)

def spin_u(q, n):
    return np.kron(sum(c * t for c, t in zip(q, TAU)), np.eye(n))

def rotate(g, q):
    u = spin_u(q, len(g) // 2)
    return u @ g @ dag(u)

def theta(g):
    return rotate(g.conj(), [0, 0, 1, 0])

def herm(m):
    a = rng.normal(size=(m, m)) + 1j * rng.normal(size=(m, m))
    return (a + dag(a)) / 2

def blocks(g):
    n = len(g) // 2
    return g[:n, :n], g[:n, n:], g[n:, :n], g[n:, n:]

def invariants(g):
    aa, ab, ba, bb = blocks(g)
    P, M = (aa + bb) / 2, np.array([(ab + ba) / 2, 1j * (ab - ba) / 2, (aa - bb) / 2])
    return (np.sum(P.imag**2), np.einsum('kpq,lpq->kl', M.real, M.real),
            np.einsum('kpq,lpq->kl', M.imag, M.imag), np.einsum('kpp->k', M).real)

def deficits_by_definition(g):
    n = len(g) // 2
    t = [np.kron(x, np.eye(n)) for x in TAU]
    out = []
    for gp in (g, theta(g)):
        Q = np.array([[np.trace(a @ gp @ dag(b) @ g).real for b in t] for a in t])
        out.append(np.trace(g @ g).real * np.eye(4) - (Q + Q.T) / 2)
    return out

SIGNATURE = {(4, 4, True): 'TICS', (4, 0, False): 'CCW', (2, 2, True): 'ASCW',
             (2, 2, False): 'ASDW', (2, 0, False): 'ASW', (1, 1, True): 'TSCW',
             (1, 1, False): 'TSDW', (1, 0, False): 'TSW'}

def classify(g):
    """Class from the full stabilizer (group action) and from the invariants; both must agree."""
    dU, dA = deficits_by_definition(g)
    q = unit(4)
    assert abs(np.sum(abs(rotate(g, q) - g)**2) - 2 * q @ dU @ q) < 1e-9
    assert abs(np.sum(abs(rotate(theta(g), q) - g)**2) - 2 * q @ dA @ q) < 1e-9
    wU, wA = np.linalg.eigvalsh(dU), np.linalg.eigvalsh(dA)
    assert all(w < TOL or w > 1e-6 for w in np.r_[wU, wA])
    sig = (int(np.sum(wU < TOL)), int(np.sum(wA < TOL)), bool(dA[0, 0] < TOL))
    assert sig in SIGNATURE
    pI, GR, GI, _ = invariants(g)
    G, one = GR + GI, np.eye(3)
    B = np.trace(GI) * one - GI + GR
    assert np.allclose(dU, 4 * block_diag(0.0, np.trace(G) * one - G), atol=1e-9)
    assert np.allclose(dA, 4 * block_diag(pI + np.trace(GR), pI * one + B), atol=1e-9)
    rank = min(int(np.sum(np.linalg.eigvalsh(G) > TOL)), 2)
    has_T = pI + np.trace(GR) < TOL
    has_M = pI + np.linalg.eigvalsh(B)[0] < TOL
    table = [['TICS', 'TICS', 'CCW'], ['ASCW', 'ASDW', 'ASW'], ['TSCW', 'TSDW', 'TSW']]
    name = table[rank][0 if has_T else 1 if has_M else 2]
    assert name == SIGNATURE[sig]
    return name

# ---- exhaustive scan over the spans of Re M and Im M
count = dict.fromkeys(NAMES, 0)
rot3 = lambda: expm(np.cross(np.eye(3), 2.0 * unit(3)))
for imP, sR, sI, tilt in itertools.product((0, 1), itertools.product((0, 1), repeat=3),
                                           itertools.product((0, 1), repeat=3), (0, 1)):
    P = herm(4)
    MR = np.array([s * herm(4).real for s in sR])
    MI = np.array([s * herm(4).imag for s in sI])
    if tilt:
        MI = np.einsum('kl,lpq->kpq', rot3(), MI)
    g = np.kron(I2, P.real + 1j * imP * P.imag)
    g = g + sum(np.kron(SIG[k], MR[k] + 1j * MI[k]) for k in range(3))
    count[classify(rotate(g, unit(4)))] += 1
assert all(c > 0 for c in count.values())
print('scan of', sum(count.values()), 'matrices, classes found:', sum(c > 0 for c in count.values()))

# ---- fixed spaces of the eight groups against the block constraints
n, N = 5, 4
basis = []
for p in range(2 * n):
    for r in range(p + 1):
        e = np.zeros((2 * n, 2 * n), complex)
        e[p, r] = 1
        basis += [e] if p == r else [(e + e.T) / 2**.5, 1j * (e - e.T) / 2**.5]
basis = np.array(basis)

def kernel(fn):
    rows = []
    for b in basis:
        v = np.concatenate([np.zeros(1)] + [np.ravel(x) for x in fn(b)])
        rows.append(np.r_[v.real, v.imag])
    A = np.array(rows)
    w, V = np.linalg.eigh(A @ A.T)
    return V[:, w < 1e-9]

Rz = lambda g: rotate(g, [np.cos(.5), 0, 0, np.sin(.5)])
Rx = lambda g: rotate(g, [np.cos(.5), np.sin(.5), 0, 0])
Mg = lambda g: theta(rotate(g, [0, 0, 1, 0]))
gens = dict(TICS=[Rz, Rx, theta], CCW=[Rz, Rx], ASCW=[Rz, theta], ASDW=[Rz, Mg], ASW=[Rz],
            TSCW=[theta], TSDW=[Mg], TSW=[])
cons = dict(TICS=lambda aa, ab, ba, bb: [ab, aa - bb, aa.imag],
            CCW=lambda aa, ab, ba, bb: [ab, aa - bb],
            ASCW=lambda aa, ab, ba, bb: [ab, bb - aa.conj()],
            ASDW=lambda aa, ab, ba, bb: [ab, aa.imag, bb.imag],
            ASW=lambda aa, ab, ba, bb: [ab],
            TSCW=lambda aa, ab, ba, bb: [bb - aa.conj(), ab + ab.T],
            TSDW=lambda aa, ab, ba, bb: [aa.imag, ab.imag, bb.imag],
            TSW=lambda aa, ab, ba, bb: [])
sy, an, o, v = n * (n + 1) // 2, n * (n - 1) // 2, N // 2, n - N // 2
dims = dict(zip(NAMES, [sy, n * n, n * n, 2 * sy, 2 * n * n, sy + 3 * an, 3 * sy + an, 4 * n * n]))
print(f'n={n} N={N}: class, fixed-space dim, N_alpha (axial frame), rotation parameters')
for name in NAMES:
    K1 = kernel(lambda b: [f(b) - b for f in gens[name]])
    K2 = kernel(lambda b: cons[name](*blocks(b)))
    assert K1.shape[1] == K2.shape[1] == dims[name]
    assert np.allclose(K1 @ K1.T, K2 @ K2.T, atol=1e-8)
    w, V = np.linalg.eigh(np.tensordot(K1 @ rng.normal(size=K1.shape[1]), basis, 1))
    assert np.allclose(w[0::2], w[1::2]) == (name in ('TICS', 'CCW', 'ASCW', 'TSCW'))
    g = proj(V[:, :N])
    assert classify(g) == name                       # aufbau keeps the class
    h = np.eye(2 * n) - g
    tang = kernel(lambda b: [f(b) - b for f in gens[name]] + [g @ b @ g, h @ b @ h]).shape[1]
    na = int(round(np.trace(blocks(g)[0]).real))
    wab = na * (n - na) + (N - na) * (n - N + na)
    full = N * (2 * n - N)
    pred = dict(zip(NAMES, [o * v, 2 * o * v, 2 * o * v, wab, 2 * wab, 4 * o * v, full, 2 * full]))
    assert tang == pred[name]
    print(f'  {name:5s}{K1.shape[1]:4d}  {na if name[:2] != "TS" else "-"}  {tang:3d}')

# ---- general Hartree-Fock machinery
class System:
    def __init__(self, atom, basis_name, spin):
        self.mol = m = gto.M(atom=atom, basis=basis_name, unit='Bohr', spin=spin, verbose=0)
        w, V = np.linalg.eigh(m.intor('int1e_ovlp'))
        self.X = X = V @ np.diag(w**-.5) @ V.T
        self.n = k = m.nao
        self.hs = X @ (m.intor('int1e_kin') + m.intor('int1e_nuc')) @ X
        self.h = np.kron(I2, self.hs)
        self.eri = np.einsum('abcd,ap,bq,cr,ds->pqrs', m.intor('int2e'), X, X, X, X, optimize=True)
        self.Jm = self.eri.reshape(k * k, k * k).astype(complex)
        self.Km = self.eri.transpose(1, 2, 0, 3).reshape(k * k, k * k).astype(complex)
        self.enuc = m.energy_nuc()

    def G(self, gs):
        k = self.n
        b = gs.reshape(-1, 2, k, 2, k).transpose(0, 1, 3, 2, 4).reshape(-1, 4, k * k)
        out = -(b.reshape(-1, k * k) @ self.Km).reshape(-1, 4, k * k)
        J = (b[:, 0] + b[:, 3]) @ self.Jm
        out[:, 0] += J
        out[:, 3] += J
        return out.reshape(-1, 2, 2, k, k).transpose(0, 1, 3, 2, 4).reshape(gs.shape)

    def fock(self, g):
        return self.h + self.G(g)

    def energy(self, g):
        return .5 * np.trace((self.h + self.fock(g)) @ g).real + self.enuc

def turn(Co, Cv, kap):
    a, b = Co.shape[1], Cv.shape[1]
    C = np.hstack([Co, Cv]) @ expm(np.block([[np.zeros((a, a)), -dag(kap)], [kap, np.zeros((b, b))]]))
    return C[:, :a], C[:, a:]

def expansion(s, Co, Cv):
    """E = E0 + grad.x + x.H.x in real and imaginary occupied-virtual rotations."""
    F = s.fock(proj(Co))
    eo, Vo = np.linalg.eigh(dag(Co) @ F @ Co)
    ev, Vv = np.linalg.eigh(dag(Cv) @ F @ Cv)
    Co, Cv = Co @ Vo, Cv @ Vv
    m = len(F)
    Z = np.einsum('pa,qi->aipq', Cv, Co.conj()).reshape(-1, m, m)
    Zd = Z.conj().transpose(0, 2, 1)
    D = np.concatenate([Z + Zd, 1j * (Z - Zd)])
    grad = np.einsum('mpq,qp->m', D, F).real
    two = D.reshape(len(D), -1) @ s.G(D).transpose(0, 2, 1).reshape(len(D), -1).T
    de = (ev[:, None] - eo[None, :]).ravel()
    return Co, Cv, grad, np.diag(np.r_[de, de]) + .5 * two.real

def newton(s, Co):
    Cv = null_space(dag(Co))
    for _ in range(30):
        Co, Cv, grad, H = expansion(s, Co, Cv)
        if np.linalg.norm(grad) < 1e-9:
            return Co
        w, V = np.linalg.eigh(H)
        k = abs(w) > 1e-5
        x = -.5 * V[:, k] @ (V[:, k].T @ grad / w[k])
        x *= min(1.0, .3 / np.linalg.norm(x))
        half = len(x) // 2
        Co, Cv = turn(Co, Cv, (x[:half] + 1j * x[half:]).reshape(Cv.shape[1], -1))
    raise AssertionError('no convergence')

def spin_square(g):
    _, GR, GI, S = invariants(g)
    return S @ S + 2 * np.trace(GR + GI)

def show(g):
    pI, GR, GI, S = invariants(g)
    f = lambda A: ' '.join(f'{abs(x):.4f}' for x in np.linalg.eigvalsh(A))
    print(f'    pI {pI:.4f} GR {f(GR)} GI {f(GI)} |S| {np.linalg.norm(S):.4f} S2 {spin_square(g):.4f}')

# ---- carbon atom
car = System('C 0 0 0', 'cc-pvdz', 0)
n = car.n
lab = car.mol.ao_labels(fmt=False)
i_s = [i for i, l in enumerate(lab) if l[2][-1] == 's']
i_p = [[i for i, l in enumerate(lab) if l[2][-1] == 'p' and l[3] == c] for c in 'xyz']
F, g = car.h, None
for _ in range(40):                                   # spherically averaged orbitals
    core = np.zeros((n, 2))
    core[i_s] = np.linalg.eigh(F.real[np.ix_(i_s, i_s)])[1][:, :2]
    rad = np.linalg.eigh(F.real[np.ix_(i_p[2], i_p[2])])[1][:, 0]
    p3 = np.zeros((n, 3))
    for c in range(3):
        p3[i_p[c], c] = rad
    new = np.kron(I2, proj(core) + proj(p3) / 3)
    g = new if g is None else (g + new) / 2
    F = car.fock(g)
px, py, pz = p3.T
x = np.linspace(np.log(1e-5), np.log(40.), 40001)
r = np.exp(x)
R = car.mol.eval_gto('GTOval_sph', np.c_[0 * r, 0 * r, r]) @ car.X @ pz / np.sqrt(3 / (4 * np.pi))
rho = R**2 * r**3
assert abs(trapezoid(rho, x) - 1) < 1e-8
slater = lambda k: 2 * trapezoid(rho * r**(-k - 1) * cumulative_trapezoid(rho * r**k, x, initial=0), x)
F0, F2 = slater(0), slater(2) / 25
Ccore = np.kron(I2, core)
eps_p = pz @ car.fock(proj(Ccore))[:n, :n].real @ pz
Eref = car.energy(proj(Ccore)) + 2 * eps_p
print(f'C cc-pVDZ: F0 {F0:.6f} Eh, F^2 {25 * F2:.6f} Eh, F2 {F2:.6f} Eh, E_ref {Eref:.6f} Eh')
up, dn = lambda a: np.r_[a, 0 * a].astype(complex), lambda a: np.r_[0 * a, a].astype(complex)
pp, pm = -(px + 1j * py) / 2**.5, (px - 1j * py) / 2**.5
states = [('TICS', 'pz^2', 4, up(pz), dn(pz)), ('CCW', 'p+^2', 1, up(pp), dn(pp)),
          ('ASCW', 'p+a p-b', 1, up(pp), dn(pm)), ('ASDW', 'pxa pya', -5, up(px), up(py)),
          ('ASW', 'p+a p0a', -5, up(pp), up(pz)),
          ('TSCW', 'p1/2^2', 0, (up(pz) + dn(px + 1j * py)) / 3**.5, (up(px - 1j * py) - dn(pz)) / 3**.5)]
sol, En, frozen = {}, {}, {}
for name, conf, c, a, b in states:
    Co = np.c_[Ccore, a, b]
    frozen[name] = car.energy(proj(Co))
    assert abs(frozen[name] - (Eref + F0 + c * F2)) < 1e-6
    w, V = np.linalg.eigh(car.fock(proj(Co)))
    assert w[6] - w[5] > .05 and classify(proj(V[:, :6])) == name     # Roothaan step
    sol[name] = proj(newton(car, Co))
    En[name] = car.energy(sol[name])
    assert classify(rotate(sol[name], unit(4))) == name
for name, conf, c, a, b in states:
    print(f'  {name:5s}{conf:8s} c={c:2d} frozen {frozen[name]:.6f} relaxed {En[name]:.6f} Eh,'
          f' above ASDW {(En[name] - En["ASDW"]) * EV:.4f} eV')
    show(sol[name])
assert abs(En['CCW'] - En['ASCW']) < 1e-9
assert abs(spin_square(sol['TSCW']) - 4 / 3) < 1e-8
along_y = rotate(sol['ASCW'], [2**-.5, 2**-.5, 0, 0])
assert abs(along_y.imag).max() < 1e-7 and abs(sol['ASCW'].imag).max() > .1

# ---- equivariance, its failure in a field, and conjugation of one spin block
g, q = herm(2 * n), unit(4)
assert np.allclose(car.fock(rotate(g, q)), rotate(car.fock(g), q), atol=1e-9)
assert np.allclose(car.fock(theta(g)), theta(car.fock(g)), atol=1e-9)
zee = .1 * np.kron(SIG[2], np.eye(n))
assert abs(car.fock(theta(g)) + zee - theta(car.fock(g) + zee)).max() > .1
ga, gb = herm(n), herm(n)
e1 = car.energy(block_diag(ga, gb))
assert abs(e1 - car.energy(block_diag(ga, gb.conj()))) < 1e-9
assert abs(e1 - car.energy(block_diag(ga, gb.real))) > 1e-2

# ---- stability of the real RHF solution
eps, C = np.linalg.eigh(car.fock(sol['TICS'])[:n, :n].real)
assert np.allclose(proj(C[:, :3]), sol['TICS'][:n, :n], atol=1e-7)
mo = np.einsum('pqrs,pi,qj,rk,sl->ijkl', car.eri, C, C, C, C, optimize=True)
ov = 3 * (n - 3)
coul = np.einsum('iajb->aibj', mo[:3, 3:, :3, 3:]).reshape(ov, ov)
ex1 = np.einsum('ijab->aibj', mo[:3, :3, 3:, 3:]).reshape(ov, ov)
ex2 = np.einsum('ibja->aibj', mo[:3, 3:, :3, 3:]).reshape(ov, ov)
d = np.diag((eps[3:, None] - eps[None, :3]).ravel())
Hs, Ht, Hm = d + 4 * coul - ex1 - ex2, d - ex1 - ex2, d - ex1 + ex2
Co, Cv = np.kron(I2, C[:, :3]), np.kron(I2, C[:, 3:])
spec = np.linalg.eigvalsh(expansion(car, Co, Cv)[3])
ev = np.linalg.eigvalsh
assert np.allclose(spec, np.sort(np.r_[ev(Hs), np.tile(ev(Ht), 3), np.tile(ev(Hm), 4)]), atol=1e-7)
assert np.sum(abs(ev(Hs)) < 1e-6) >= 2 and ev(Ht)[0] < ev(Hm)[0] < -1e-2
print(f'C pz^2 Hessian: size {len(spec)}, negative {np.sum(spec < -1e-6)}, zero {np.sum(abs(spec) < 1e-6)},'
      f' gap {eps[3] - eps[2]:.6f} Eh')
for tag, Hb, sp, target, c in [('real singlet', Hs, I2, 'TICS', 0), ('imag singlet', Hm, 1j * I2, 'CCW', -6),
                               ('real triplet', Ht, SIG[2], 'ASDW', -12),
                               ('imag triplet', Hm, 1j * SIG[2], 'ASCW', -6)]:
    w, V = np.linalg.eigh(Hb)
    for k in (V[:, 0], unit(ov)):
        step = lambda t: proj(turn(Co, Cv, t * np.kron(sp, k.reshape(-1, 3)) / 2**.5)[0])
        curv = (car.energy(step(1e-3)) + car.energy(step(-1e-3)) - 2 * car.energy(step(0.))) / 2e-6
        assert abs(curv - k @ Hb @ k) < 1e-4
        assert classify(step(.2)) == target
    print(f'  {tag}: lowest {round(w[0], 6) + 0.:.6f} Eh, frozen ({c} F2) {c * F2:.6f} Eh -> {target}')

# ---- hydrogen clusters, checked in Fock space
def fock_space(s):
    k, m = s.n, 2 * s.n
    ann = []
    for j in range(m):
        a = np.ones((1, 1))
        for f in [np.diag([1., -1.])] * j + [np.array([[0., 1.], [0., 0.]])] + [np.eye(2)] * (m - j - 1):
            a = np.kron(a, f)
        ann.append(a)
    E = np.array([[ann[p].T @ ann[t] + ann[k + p].T @ ann[k + t] for t in range(k)] for p in range(k)])
    W = np.tensordot(s.eri, E, 2)
    H = np.tensordot(s.hs - .5 * np.einsum('pqqs->ps', s.eri), E, 2) + s.enuc * np.eye(2**m)
    H = H + .5 * sum(E[p, t] @ W[p, t] for p in range(k) for t in range(k))
    flip = [[sum(ann[a * k + p].T @ ann[b * k + p] for p in range(k)) for b in (0, 1)] for a in (0, 1)]
    S = [.5 * sum(sg[a, b] * flip[a][b] for a in (0, 1) for b in (0, 1)) for sg in SIG]
    return ann, H, S

def check_many_body(s, ops, Co):
    ann, H, S = ops
    psi = np.zeros(len(H), complex)
    psi[0] = 1
    for c in Co.T:
        psi = sum(c[j] * (ann[j].T @ psi) for j in range(len(c)))
    g = proj(Co)
    lowered = np.array([a @ psi for a in ann])
    assert np.allclose(lowered @ dag(lowered), g, atol=1e-10)
    assert abs(np.vdot(psi, H @ psi).real - s.energy(g)) < 1e-9
    _, GR, GI, Sv = invariants(g)
    Spsi = np.array([a @ psi for a in S])
    mean = (Spsi @ psi.conj()).real
    assert np.allclose(mean, Sv, atol=1e-10)
    cov = (Spsi.conj() @ Spsi.T).real - np.outer(mean, mean)
    assert np.allclose(cov, np.trace(GR + GI) * np.eye(3) - GR - GI, atol=1e-10)
    axis = np.linalg.eigh(np.trace(GI) * np.eye(3) - GI + GR)[1][:, 0]
    Ry = expm(-1j * np.pi * S[1])
    Rn = expm(-1j * np.pi * sum(a * b for a, b in zip(axis, S)))
    return abs(np.vdot(psi, Ry @ psi.conj())), abs(np.vdot(psi, Ry @ (Rn @ psi).conj()))

def local_guess(dirs):
    k = len(dirs)
    spinor = lambda u: np.linalg.eigh(sum(a * b for a, b in zip(u, SIG)))[1][:, 1]
    return np.array([np.kron(spinor(u), np.eye(k)[i]) for i, u in enumerate(dirs)]).T

edge = 4.0
ang = 2 * np.pi * np.arange(3) / 3
tri = np.c_[np.sin(ang), 0 * ang, np.cos(ang)]
tet = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 3**.5
zp, zm = [0, 0, 1.], [0, 0, -1.]
print(f'H clusters STO-3G, edge {edge:.1f} bohr; oT=|<Phi|Theta Phi>|, oM=same for best Theta R_n(pi)')
for tag, pos, dirs, col, target in [('H3', tri * edge / 3**.5, tri, [zp, zp, zm], 'TSDW'),
                                    ('H4', tet * edge * (3 / 8)**.5, tet, [zp, zp, zm, zm], 'TSW')]:
    assert abs(np.linalg.norm(pos[0] - pos[1]) - edge) < 1e-12
    s = System([('H', tuple(p)) for p in pos], 'sto-3g', len(pos) % 2)
    ops = fock_space(s)
    check_many_body(s, ops, np.linalg.eigh(herm(2 * s.n))[1][:, :3])
    E = {}
    for guess, name in ((dirs, target), (col, 'ASDW')):
        Co = spin_u(unit(4), s.n) @ newton(s, local_guess(guess))
        assert classify(proj(Co)) == name
        oT, oM = check_many_body(s, ops, Co)
        assert oT < .99 and (abs(oM - 1) < 1e-8) == (name != 'TSW')
        if tag == 'H3':
            assert oT < 1e-10
        if name == 'TSW':
            assert invariants(proj(Co))[0] < TOL
        E[name] = s.energy(proj(Co))
        print(f'  {tag} {name:5s}E {E[name]:.6f} Eh, oT {oT:.4f}, oM {oM:.4f}')
        show(proj(Co))
    gap = E[target] - E['ASDW']
    print(f'  {tag} E({target}) - E(ASDW) = {gap:.6f} Eh = {gap * EV:.4f} eV')
    if tag == 'H3':
        assert gap < 0
print('all good')
```

Output:

```
scan of 256 matrices, classes found: 8
n=5 N=4: class, fixed-space dim, N_alpha (axial frame), rotation parameters
  TICS   15  2    6
  CCW    25  2   12
  ASCW   25  2   12
  ASDW   30  2   12
  ASW    50  3   20
  TSCW   45  -   24
  TSDW   55  -   24
  TSW   100  -   48
C cc-pVDZ: F0 0.482432 Eh, F^2 0.217253 Eh, F2 0.008690 Eh, E_ref -38.102509 Eh
  TICS pz^2     c= 4 frozen -37.585316 relaxed -37.595984 Eh, above ASDW 2.4643 eV
    pI 0.0000 GR 0.0000 0.0000 0.0000 GI 0.0000 0.0000 0.0000 |S| 0.0000 S2 0.0000
  CCW  p+^2     c= 1 frozen -37.611386 relaxed -37.624422 Eh, above ASDW 1.6904 eV
    pI 0.5000 GR 0.0000 0.0000 0.0000 GI 0.0000 0.0000 0.0000 |S| 0.0000 S2 0.0000
  ASCW p+a p-b  c= 1 frozen -37.611386 relaxed -37.624422 Eh, above ASDW 1.6904 eV
    pI 0.0000 GR 0.0000 0.0000 0.0000 GI 0.0000 0.0000 0.5000 |S| 0.0000 S2 1.0000
  ASDW pxa pya  c=-5 frozen -37.663527 relaxed -37.686544 Eh, above ASDW 0.0000 eV
    pI 0.0000 GR 0.0000 0.0000 0.5032 GI 0.0000 0.0000 0.0000 |S| 1.0000 S2 2.0063
  ASW  p+a p0a  c=-5 frozen -37.663527 relaxed -37.684188 Eh, above ASDW 0.0641 eV
    pI 0.1250 GR 0.0000 0.0000 0.3766 GI 0.0000 0.0000 0.1250 |S| 1.0000 S2 2.0032
  TSCW p1/2^2   c= 0 frozen -37.620076 relaxed -37.633970 Eh, above ASDW 1.4306 eV
    pI 0.0000 GR 0.0000 0.0000 0.0000 GI 0.2222 0.2222 0.2222 |S| 0.0000 S2 1.3333
C pz^2 Hessian: size 264, negative 14, zero 2, gap 0.402265 Eh
  real singlet: lowest 0.000000 Eh, frozen (0 F2) 0.000000 Eh -> TICS
  imag singlet: lowest -0.056941 Eh, frozen (-6 F2) -0.052141 Eh -> CCW
  real triplet: lowest -0.131751 Eh, frozen (-12 F2) -0.104281 Eh -> ASDW
  imag triplet: lowest -0.056941 Eh, frozen (-6 F2) -0.052141 Eh -> ASCW
H clusters STO-3G, edge 4.0 bohr; oT=|<Phi|Theta Phi>|, oM=same for best Theta R_n(pi)
  H3 TSDW E -1.400220 Eh, oT 0.0000, oM 1.0000
    pI 0.0000 GR 0.0000 0.3577 0.3577 GI 0.0000 0.0000 0.0087 |S| 0.0000 S2 1.4480
  H3 ASDW E -1.398527 Eh, oT 0.0000, oM 1.0000
    pI 0.0000 GR 0.0000 0.0000 0.7185 GI 0.0000 0.0000 0.0000 |S| 0.5000 S2 1.6871
  H3 E(TSDW) - E(ASDW) = -0.001693 Eh = -0.0461 eV
  H4 TSW  E -1.862278 Eh, oT 0.0000, oM 0.4444
    pI 0.0000 GR 0.3157 0.3157 0.3157 GI 0.0059 0.0059 0.0059 |S| 0.0000 S2 1.9296
  H4 ASDW E -1.862265 Eh, oT 0.0000, oM 1.0000
    pI 0.0000 GR 0.0000 0.0000 0.9472 GI 0.0000 0.0000 0.0000 |S| 0.0000 S2 1.8945
  H4 E(TSW) - E(ASDW) = -0.000013 Eh = -0.0004 eV
all good
```
